Klaassen–Prins formula for channel thermal noise: margin comments

The formula. A long channel runs from the source at x = 0 to the drain at x = L and carries the steady current I = g(V) dV/dx. Its terminals are shorted for alternating current. The drain-current noise is then

S = (4kT/(L² I)) ∫ g(V)² dV, from V = 0 at the source to V = V_D at the drain.

For constant mobility μ this equals 4kT μ|Q|/L², where Q is the total inversion charge in coulombs. S is a one-sided spectral density in A²/Hz, taken at frequencies low enough for the channel to follow quasi-statically. The temperature T is uniform.

The case treated here is a model of a long-channel germanium p-channel MOSFET at 77 K.

Comment 1. On the sign and meaning of V

In a p-channel device the holes flow from source to drain, and their quasi-Fermi potential φ falls along x. Define V(x) = φ(0) − φ(x). Then V rises from 0 to V_D, the magnitude of the drain-source voltage, and I is positive. With hole charge Qᵢ per area and channel width W, g = μWQᵢ, which has the unit of conductance times length.

The gradient of φ drives drift and diffusion together, so I = g dV/dx contains both. The premise of the formula is that g depends on position through V alone.

Comment 2. On the step "each slice contributes with weight 1/L"

Add a local noise current i(x,t) and let V change by a small v(x,t). To first order the current changes by

δI = g′(V) v dV/dx + g dv/dx + i = d(gv)/dx + i.

The two terms with v form one total derivative because g is a function of V alone. At low frequency δI is the same at every x. Integration from 0 to L, with v = 0 at both shorted ends, gives

L δI = ∫ i dx.

A slice of length dx has conductance g/dx, so its Nyquist current source has the spectrum 4kT g/dx. Sources in different slices are independent. Each slice contributes i dx to L δI, hence

S = (4kT/L²) ∫ g dx.

Substituting dx = g dV/I gives the formula. Substituting g = μWQᵢ with constant μ gives 4kT μ|Q|/L². If μ varies with V, the integral of g² still holds, but μ can no longer be taken outside the charge integral.

Comment 3. The smallest chain with an interior node

Take three sites: source 0, channel site 1 and drain 2, with spacing d = L/2. The holes are independent and obey Boltzmann statistics. The gate fixes the same surface potential along the whole channel, so each hole hops to a given neighbour at the same rate a in either direction. This is a weak-inversion model.

The contacts hold the mean occupations N₀ and N₂ = N₀ exp(−V_D/V_T), with V_T = kT/q and q the elementary charge. Equal mean currents through both hops require

N₁ = (N₀ + N₂)/2 and I = qa(N₀ − N₂)/2.

Independent hops of charge q at a mean rate r have the low-frequency spectrum 2q²r. Forward and backward hops add, so the two links have noise sources ξ₁ and ξ₂ with spectra

S₁ = 2q²a(N₀ + N₁) and S₂ = 2q²a(N₁ + N₂).

With N₀ and N₂ held fixed, the fluctuation δN₁ obeys

δI = −qa δN₁ + ξ₁ and δI = qa δN₁ + ξ₂.

Adding the two equations removes δN₁ and leaves δI = (ξ₁ + ξ₂)/2. This is the weight 1/L of Comment 2 in its two-link form. Therefore

S = (S₁ + S₂)/4 = q²a(N₀ + N₂) = 2qI coth(V_D/(2V_T)).

Comment 4. The same answer by counting crossings

Holes enter site 1 from the source at rate aN₀. Each of them leaves to the left or to the right with probability 1/2. Completed crossings to the drain therefore form a Poisson process of rate aN₀/2. Crossings the other way form an independent one of rate aN₂/2. Holes that return to their own contact transfer no net charge. The low-frequency noise is

2q²(aN₀/2 + aN₂/2) = q²a(N₀ + N₂),

as before. This count uses neither a Nyquist source nor a linearised equation.

Comment 5. Comparison with the general statement

The hopping diffusion coefficient is ad², and the Einstein relation gives μ = ad²/V_T. The charge per length at potential V is qN₀ exp(−V/V_T)/d. Thus

g(V) = g₀ exp(−V/V_T), with g₀ = qadN₀/V_T.

The two integrals needed are

∫ g dV = g₀V_T[1 − exp(−V_D/V_T)],
∫ g² dV = (g₀²V_T/2)[1 − exp(−2V_D/V_T)].

The first, divided by L, is the continuum current, and it equals the three-site current. The second, put into the Klaassen–Prins formula, gives

S = (2kT g₀/L)[1 + exp(−V_D/V_T)] = q²a(N₀ + N₂).

So the three-site noise equals the continuum result at every V_D, although the chain has one interior site.

The agreement does not depend on the number of links. For M links the occupation is linear in the site number, and the sum of neighbouring pairs is M(N₀ + N_M). The weights 1/M² then give S = 2q²a(N₀ + N_M)/M, while I = qa(N₀ − N_M)/M. Their ratio is 2q coth(V_D/(2V_T)) for every M.

Comment 6. Numbers for the three-site model

The assumed parameters are L = 2000 nm, W = 5000 nm, hole mobility 1000 cm²/(V s), source-end hole density 10⁹ cm⁻² and V_D = 10 mV. They give:

Thermal voltage V_T: 6.64 mV
Hop rate a: 6.64 × 10⁸ s⁻¹
Occupations N₀, N₁, N₂: 50.0, 30.5, 11.1
Current, three sites: 2.07 × 10⁻⁹ A
Current, continuum integral: 2.07 × 10⁻⁹ A
Noise S, three sites: 1.04 × 10⁻²⁷ A²/Hz
Noise S, Klaassen–Prins integral: 1.04 × 10⁻²⁷ A²/Hz
Ratio S/(2qI): 1.57

For V_D much larger than V_T the ratio tends to 1, which is full shot noise. For V_D → 0 the current vanishes, but S tends to 4kT g₀/L, the Nyquist noise of the whole channel. The apparent division by zero in the formula is thus a limit of the type 0/0, and the form with ∫ g dx avoids it.

Comment 7. On "total inversion charge"

In the three-site chain the contact sites belong half to the channel:

Q = q(N₀/2 + N₁ + N₂/2) = q(N₀ + N₂).

With μ = ad²/V_T and L = 2d, the expression 4kT μQ/L² becomes q²a(N₀ + N₂), the noise already found. Here Q is a charge, not a charge per area.

Comment 8. On replacing V by the electrostatic potential

In the weak-inversion model the surface potential is the same at source and drain. An integral of g² over that potential has coinciding limits and gives zero noise. The crossing count gives at least 2qI. The variable in the formula must therefore be the quasi-Fermi potential.

Comment 9. On treating the channel as two fixed resistors

Let V₁ be the quasi-Fermi potential of site 1. The links have chord conductances G₁ = I/V₁ and G₂ = I/(V_D − V₁). If these are frozen during the fluctuation, the current divider gives

δI = (G₂ξ₁ + G₁ξ₂)/(G₁ + G₂),

with weights V₁/V_D and 1 − V₁/V_D instead of 1/2 and 1/2. For the parameters of Comment 6 the first weight is 0.327, and the resulting noise is 0.899 times the correct one.

The error lies in holding G₁ and G₂ fixed while V₁ moves. When V₁ changes by v₁, the occupation changes by −N₁v₁/V_T. The two link currents then respond with coefficients +qaN₁/V_T and −qaN₁/V_T. These are equal in size, so the weights are equal.

Comment 10. On where the local Nyquist source comes from

Let one link of the chain carry the current I across a step ΔV. Its hopping source is 2qI coth(ΔV/(2V_T)). A Nyquist source with the chord conductance would be 4kT I/ΔV. Their ratio is y coth y with y = ΔV/(2V_T), and it tends to 1 as ΔV → 0. When the channel is divided into ever shorter links, each step shrinks, and hop counting turns into the local Nyquist source of Comment 2.

Comment 11. Strong inversion, and what two lumped cells give there

Now take g = μWC(V_ov − V), with gate capacitance C per area and overdrive V_ov. This linear law is a premise of the second model. At V_D = V_ov, where g reaches zero at the drain, ∫ g dV = g₀V_ov/2 and ∫ g² dV = g₀²V_ov/3, with g₀ now equal to μWCV_ov. The formula gives

S = (2/3) · 4kT g₀/L.

For the L, W and mobility of Comment 6, an assumed C of 10⁻⁶ F/cm² and an assumed V_ov of 0.5 V, this is 3.54 × 10⁻²⁴ A²/Hz at a current of 3.13 × 10⁻⁴ A.

Next divide the channel into two equal cells and give each a Nyquist source with its chord conductance. Write u = 1 − V/V_ov. Equal currents require 1 − u₁² = u₁², so u₁ = 1/√2 at the middle node. The mean values of g over V in the two cells are g₀(1 + u₁)/2 and g₀u₁/2. The weights are again 1/2, and the factor 2/3 is replaced by

(1 + √2)/4 = 0.604.

The lumped cells obey a discrete form of the formula. With ḡ the mean of g over the voltage step ΔV of a cell,

S = (4kT/(L² I)) Σ ḡ² ΔV.

By the Cauchy–Schwarz inequality, ḡ²ΔV is at most the integral of g² over that cell, so the lumped sum cannot exceed the Klaassen–Prins value. With M cells the nodes lie at u = √(1 − k/M), and the factor becomes the trapezoidal sum for ∫ √(1 − s) ds from 0 to 1. It tends to 2/3 as M grows, and the integral formula is recovered.